# The Lorenz Number of Nondegenerate Electrons with Power-Law Relaxation: test program

```python
# Result under test: for a parabolic band with tau = tau0*(E/kT)**r, the ratio
# L = kappa_e/(sigma*T) at zero electric current is (r+5/2)*(k/e)**2 when the
# electrons are nondegenerate, and (pi**2/3)*(k/e)**2 when strongly degenerate.
# Symbols: r scattering exponent, eta = mu/kT (mu from the band edge),
# a = r+5/2, s = r+3/2, x = E/kT. Reduced units: k = T = m = e = tau0 = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit, gamma

NODES, WEIGHTS = np.polynomial.legendre.leggauss(1200)
ANGLE_NODES, ANGLE_WEIGHTS = np.polynomial.legendre.leggauss(200)


def interval(upper):
    """Gauss-Legendre points and weights on (0, upper)."""
    return 0.5 * upper * (NODES + 1), 0.5 * upper * WEIGHTS


def energy_grid(eta):
    """Energy quadrature with E = y**2, which is smooth at the band edge."""
    y, w = interval(np.sqrt(max(eta, 0.0) + 60.0))
    return y**2, 2 * y * w


def fermi(energy, mu, temperature):
    return expit(-(energy - mu) / temperature)


def currents(r, eta, force, grad_mu, grad_t):
    """Particle and heat flux from the Boltzmann equation, f differentiated numerically."""
    energy, w = energy_grid(eta)
    h = 1e-4
    f_t = (fermi(energy, eta, 1 + h) - fermi(energy, eta, 1 - h)) / (2 * h)
    f_mu = (fermi(energy, eta + h, 1) - fermi(energy, eta - h, 1)) / (2 * h)
    f_e = (fermi(energy + h, eta, 1) - fermi(energy - h, eta, 1)) / (2 * h)
    drive = grad_t * f_t + grad_mu * f_mu + force * f_e
    flow = -w * np.sqrt(energy) * (2 * energy / 3) * energy**r * drive
    return flow.sum(), (flow * (energy - eta)).sum()


def open_circuit(r, eta, grad_mu):
    """Lorenz ratio and net force per temperature gradient at zero current."""
    conductivity = currents(r, eta, 1.0, 0.0, 0.0)[0]
    drift = currents(r, eta, 0.0, grad_mu, 1.0)[0]
    force = -drift / conductivity
    heat = currents(r, eta, force, grad_mu, 1.0)[1]
    return -heat / conductivity, force - grad_mu


def variance_lorenz(r, eta):
    """Variance of x under the conductivity weight, for Fermi occupation."""
    x, w = energy_grid(eta)
    weight = w * x**(r + 1.5) * expit(x - eta) * expit(eta - x)
    centred = x - eta
    mean = (weight * centred).sum() / weight.sum()
    return (weight * (centred - mean)**2).sum() / weight.sum()


# Boltzmann limit from explicit currents
for r in (-0.5, 0.0, 0.7, 1.5):
    a, eta = r + 2.5, -12.0
    for grad_mu in (0.0, 0.7):
        ratio, net_force = open_circuit(r, eta, grad_mu)
        assert abs(ratio / a - 1) < 2e-5
        assert abs(net_force / (a - eta) - 1) < 2e-5
    sigma_red = currents(r, eta, 1.0, 0.0, 0.0)[0]
    closed = -currents(r, eta, 0.0, 0.0, 1.0)[1] / sigma_red
    assert abs(closed / (a + (a - eta)**2) - 1) < 2e-5
    energy, w = energy_grid(eta)
    density = (w * np.sqrt(energy) * fermi(energy, eta, 1)).sum()
    assert abs(sigma_red / density / (gamma(a) / gamma(2.5)) - 1) < 2e-5

# variance identity at other fillings, and both expansions
for r in (-0.5, 0.0, 1.5):
    a, s = r + 2.5, r + 1.5
    for eta in (2.0, 60.0):
        assert abs(open_circuit(r, eta, 0.3)[0] / variance_lorenz(r, eta) - 1) < 2e-5
    slope = (variance_lorenz(r, -5.0) / a - 1) / np.exp(-5.0)
    assert abs(slope - (3 - a) * 2**(-s) / 4) < 2e-3
    tail = (variance_lorenz(r, 200.0) - np.pi**2 / 3) * 200.0**2
    assert abs(tail - np.pi**4 * s * (3 * s - 8) / 45) < 0.05


def ellipsoid_lorenz(r, mass_t, mass_l, axis):
    """Boltzmann-limit Lorenz ratio by integration over anisotropic k-space."""
    k, wk = interval(np.sqrt(120.0 * max(mass_t, mass_l)))
    k, wk = k[:, None], wk[:, None]
    c = ANGLE_NODES[None, :]
    energy = 0.5 * k**2 * ((1 - c**2) / mass_t + c**2 / mass_l)
    if axis == "long":
        v2 = (k * c / mass_l)**2
    else:
        v2 = 0.5 * k**2 * (1 - c**2) / mass_t**2
    weight = wk * ANGLE_WEIGHTS * k**2 * v2 * energy**r * np.exp(-energy)
    mean = (weight * energy).sum() / weight.sum()
    return (weight * (energy - mean)**2).sum() / weight.sum()


for r in (-0.5, 0.0, 1.5):
    for axis in ("long", "transverse"):
        assert abs(ellipsoid_lorenz(r, 1.0, 3.0, axis) - (r + 2.5)) < 1e-7


def kane_lorenz(r, alpha):
    """Boltzmann-limit Lorenz ratio for E*(1+alpha*E) = k**2/2."""
    k, w = interval(np.sqrt(120.0 * (1 + 60.0 * alpha)))
    root = np.sqrt(1 + 2 * alpha * k**2)
    energy = k**2 / (1 + root)
    weight = w * k**2 * (k / root)**2 * energy**r * np.exp(-energy)
    mean = (weight * energy).sum() / weight.sum()
    return (weight * (energy - mean)**2).sum() / weight.sum()


def boltzmann_lorenz(transport, split):
    """Variance of x for an arbitrary transport function, Boltzmann occupation."""
    moments = []
    for n in range(3):
        def integrand(x, n=n):
            return transport(x) * x**n * np.exp(-x)
        moments.append(quad(integrand, 0, split, limit=200)[0]
                       + quad(integrand, split, 60, limit=200)[0])
    return moments[2] / moments[0] - (moments[1] / moments[0])**2


def phonon_shape(u, emission):
    """Polar-optical rate / (2*coupling*omega*occupation factor), u = E/(hbar*omega)."""
    if emission:
        return np.arcsinh(np.sqrt(u - 1)) / np.sqrt(u) if u > 1 else 0.0
    return np.arcsinh(np.sqrt(u)) / np.sqrt(u)


# golden-rule angular integral, units hbar = 2m = omega = 1, unit coupling
for emission, sign in ((False, 1), (True, -1)):
    k_in = 1.5
    k_out = np.sqrt(k_in**2 + sign)
    angular = quad(lambda c: k_out / (k_in**2 + k_out**2 - 2 * k_in * k_out * c), -1, 1)[0]
    assert abs(angular - 2 * phonon_shape(k_in**2, emission)) < 1e-8

# worked example: n-type AlN film with rough inputs; r = -1/2 and the mobility are
# assumed separately (deformation-potential scattering alone gives a far higher mobility)
kB, q, hbar = const.k, const.e, const.hbar
temp, r_ex = 150.0, -0.5
mass_ratio, density_cm3, mobility_cm2 = 0.3, 1e14, 500.0
gap_ev, phonon_ev, eps_high, eps_static = 6.0, 0.11, 4.6, 8.5
lattice_kappa = 100.0
mass = mass_ratio * const.m_e
a_ex = r_ex + 2.5
unit_l = (kB / q)**2
kt_ev = kB * temp / q
tau_mean = mobility_cm2 * 1e-4 * mass / q
tau0 = tau_mean * gamma(2.5) / gamma(a_ex)
sigma = density_cm3 * 1e6 * q * mobility_cm2 * 1e-4
lorenz = a_ex * unit_l
sommerfeld = np.pi**2 / 3 * unit_l
kappa = lorenz * sigma * temp
nc_cm3 = 2 * (mass * kB * temp / (2 * np.pi * hbar**2))**1.5 * 1e-6
eta_ex = np.log(density_cm3 / nc_cm3)
seebeck = -(kB / q) * (a_ex - eta_ex)
degeneracy_shift = (3 - a_ex) * 2**(-(r_ex + 1.5)) * np.exp(eta_ex) / 4
kane_shift = kane_lorenz(r_ex, kt_ev / gap_ev) / a_ex - 1
log_holes = 2 * np.log10(nc_cm3 / density_cm3) - gap_ev / kt_ev / np.log(10)
omega = phonon_ev * q / hbar
coupling = (q**2 / (4 * np.pi * const.epsilon_0 * hbar)
            * np.sqrt(mass / (2 * hbar * omega)) * (1 / eps_high - 1 / eps_static))


def lorenz_with_phonons(temperature, absorption=True):
    """Deformation-potential form, tau0 ~ T**(-3/2), scaled to the assumed mobility,
    plus polar-optical out-scattering; in-scattering is left out."""
    ratio = phonon_ev * q / (kB * temperature)
    occupation = 1 / np.expm1(ratio)
    acoustic_tau0 = tau0 * (temperature / temp)**-1.5

    def transport(x):
        if x == 0:
            return 0.0
        rate = (occupation + 1) * phonon_shape(x / ratio, True)
        if absorption:
            rate += occupation * phonon_shape(x / ratio, False)
        return x**1.5 / (np.sqrt(x) / acoustic_tau0 + 2 * coupling * omega * rate)
    return boltzmann_lorenz(transport, ratio)


# acoustic and ionized-impurity scattering with equal separate mobilities
impurity_weight = gamma(4.0) / gamma(2.0)
mixed = boltzmann_lorenz(lambda x: x**3 / (x**2 + impurity_weight), 5.0)
film_mobility, film_temp = 10.0, 300.0
film_tau = film_mobility * 1e-4 * mass / q

print(f"(k/e)^2 = {unit_l:.4e} W Ohm/K^2")
print(f"Sommerfeld L = {np.pi**2/3:.4f} (k/e)^2 = {sommerfeld:.3e} W Ohm/K^2")
for r in (-0.5, 0.0, 1.5):
    print(f"r = {r:4.1f}: Boltzmann L = {r+2.5:.1f} (k/e)^2 = {(r+2.5)*unit_l:.3e} W Ohm/K^2")
    print(f"  from explicit currents at eta=-12: {open_circuit(r, -12.0, 0.0)[0]:.5f} (k/e)^2")
print("L in (k/e)^2 against eta, for r = -0.5, 0, 1.5:")
for eta in (-4.0, 0.0, 4.0, 10.0, 50.0):
    row = "  ".join(f"{variance_lorenz(r, eta):.4f}" for r in (-0.5, 0.0, 1.5))
    print(f"  eta = {eta:5.1f}: {row}")
print("Example, n-type AlN film, rough inputs, r and mobility assumed:")
print(f"T = {temp:.0f} K, kT = {kt_ev*1e3:.2f} meV, r = {r_ex}")
print(f"mass = {mass_ratio} m0, n = {density_cm3:.1e} cm^-3, mobility = {mobility_cm2:.0f} cm2/Vs")
print(f"gap = {gap_ev} eV, optical phonon = {phonon_ev} eV")
print(f"dielectric constants: high-frequency {eps_high}, static {eps_static}")
print(f"lattice thermal conductivity (rough) = {lattice_kappa:.0f} W/(m K)")
print(f"mean relaxation time = {tau_mean*1e15:.1f} fs, tau0 = {tau0*1e15:.1f} fs")
print(f"Nc = {nc_cm3:.3e} cm^-3, eta = {eta_ex:.3f}")
print(f"sigma = {sigma/100:.3e} S/cm")
print(f"L = {lorenz:.3e} W Ohm/K^2")
print(f"kappa_e = {kappa:.3e} W/(m K)")
print(f"kappa_e with Sommerfeld L = {sommerfeld*sigma*temp:.3e} W/(m K)")
print(f"Sommerfeld/Boltzmann ratio = {sommerfeld/lorenz:.3f}")
print(f"kappa_e/lattice = {kappa/lattice_kappa:.2e}")
print(f"Seebeck coefficient = {seebeck*1e6:.0f} uV/K")
print(f"ratio at zero electrochemical gradient = {a_ex+(a_ex-eta_ex)**2:.1f} (k/e)^2")
print("Neglected effects:")
print(f"degeneracy: relative shift of L = {degeneracy_shift:.2e}")
print(f"nonparabolicity (alpha=1/gap, tau(E) unchanged): relative shift of L = {kane_shift:.2e}")
print(f"minority holes (equal masses): log10(p/n) = {log_holes:.0f}")
print(f"polar coupling constant = {coupling:.3f}")
for t in (150.0, 300.0):
    print(f"with optical-phonon out-scattering, {t:.0f} K: L = {lorenz_with_phonons(t):.3f} (k/e)^2")
    print(f"  emission only, {t:.0f} K: L = {lorenz_with_phonons(t, False):.3f} (k/e)^2")
print(f"acoustic + ionized impurity, equal mobilities: L = {mixed:.3f} (k/e)^2")
print(f"broadening hbar/(tau kT), example = {hbar/(tau_mean*kB*temp):.2f}")
print(f"low-mobility oxide film: {film_mobility:.0f} cm2/Vs, {film_temp:.0f} K, {mass_ratio} m0")
print(f"  broadening hbar/(tau kT) = {hbar/(film_tau*kB*film_temp):.1f}")
print("checks complete")
```

Printed output:

```
(k/e)^2 = 7.4258e-09 W Ohm/K^2
Sommerfeld L = 3.2899 (k/e)^2 = 2.443e-08 W Ohm/K^2
r = -0.5: Boltzmann L = 2.0 (k/e)^2 = 1.485e-08 W Ohm/K^2
  from explicit currents at eta=-12: 2.00000 (k/e)^2
r =  0.0: Boltzmann L = 2.5 (k/e)^2 = 1.856e-08 W Ohm/K^2
  from explicit currents at eta=-12: 2.50000 (k/e)^2
r =  1.5: Boltzmann L = 4.0 (k/e)^2 = 2.970e-08 W Ohm/K^2
  from explicit currents at eta=-12: 4.00000 (k/e)^2
L in (k/e)^2 against eta, for r = -0.5, 0, 1.5:
  eta =  -4.0: 2.0045  2.5020  3.9977
  eta =   0.0: 2.1721  2.5788  3.9103
  eta =   4.0: 2.8205  2.9293  3.5494
  eta =  10.0: 3.1823  3.1873  3.3526
  eta =  50.0: 3.2855  3.2853  3.2925
Example, n-type AlN film, rough inputs, r and mobility assumed:
T = 150 K, kT = 12.93 meV, r = -0.5
mass = 0.3 m0, n = 1.0e+14 cm^-3, mobility = 500 cm2/Vs
gap = 6.0 eV, optical phonon = 0.11 eV
dielectric constants: high-frequency 4.6, static 8.5
lattice thermal conductivity (rough) = 100 W/(m K)
mean relaxation time = 85.3 fs, tau0 = 113.4 fs
Nc = 1.458e+18 cm^-3, eta = -9.587
sigma = 8.011e-03 S/cm
L = 1.485e-08 W Ohm/K^2
kappa_e = 1.785e-06 W/(m K)
kappa_e with Sommerfeld L = 2.936e-06 W/(m K)
Sommerfeld/Boltzmann ratio = 1.645
kappa_e/lattice = 1.78e-08
Seebeck coefficient = -999 uV/K
ratio at zero electrochemical gradient = 136.3 (k/e)^2
Neglected effects:
degeneracy: relative shift of L = 8.57e-06
nonparabolicity (alpha=1/gap, tau(E) unchanged): relative shift of L = -2.05e-03
minority holes (equal masses): log10(p/n) = -193
polar coupling constant = 0.608
with optical-phonon out-scattering, 150 K: L = 1.927 (k/e)^2
  emission only, 150 K: L = 1.926 (k/e)^2
with optical-phonon out-scattering, 300 K: L = 1.472 (k/e)^2
  emission only, 300 K: L = 1.451 (k/e)^2
acoustic + ionized impurity, equal mobilities: L = 2.330 (k/e)^2
broadening hbar/(tau kT), example = 0.60
low-mobility oxide film: 10 cm2/Vs, 300 K, 0.3 m0
  broadening hbar/(tau kT) = 14.9
checks complete
```
